**Annealed quasirandom cation cell for Hf0.5Zr0.5O2**

The program places Hf (σ = +1) and Zr (σ = −1) on a periodic fcc cation lattice and lowers C = Σ Π_t², where Π_t is the mean of σ_iσ_j over pair class t. It asserts that the annealed 32-cation cell has nine axis-resolved correlations equal to zero, recomputed by direct neighbour loops. It also asserts the sum rule that correlations over all distinct nonzero displacements add up to −1. Complete enumeration of a 16-cation cell tests the finite-cell mean, the Boltzmann sampling and the annealed minimum. In the output, 299 of 300 walkers reach zero cost, and the remainder of the selected cell sits in two fourth-shell classes with Π = −0.5 each. Blind sampling of 50,000 random cells also reaches zero cost, so annealing mainly supplies many candidates for further selection. The output also lists the Zr positions, the oxygen environments, a 192-atom cell, and estimates of thermal short-range order and composition spread.

## Program and output

```python
"""Special quasirandom cation arrangement for Hf0.5Zr0.5O2 by annealed swaps.

Result under test: swaps of Hf (+1) and Zr (-1) on a periodic fcc cation lattice
can bring selected pair correlations exactly to the random-alloy value zero, while
the correlations over all distinct nonzero displacements must add up to -1.
Pi_t = sum_ij s_i W_t[i,j] s_j / (N z_t); W_t counts the vectors of class t that
lead from site i to site j, periodic images included; z_t is their number per site.
Cost = sum of Pi_t**2. Coordinates are integers in units of half a lattice axis.
"""
from itertools import combinations, product
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge


def signed_vectors(kind):
    return sorted(set(product(*[(c, -c) for c in kind])))


def build_sites(cells):
    dims = tuple(2 * c for c in cells)
    sites = [u for u in product(*[range(d) for d in dims]) if sum(u) % 2 == 0]
    return dims, sites, {u: n for n, u in enumerate(sites)}


def wrap(u, dims):
    return tuple(int(c) % d for c, d in zip(u, dims))


def shift(u, v):
    return tuple(a + b for a, b in zip(u, v))


def count_matrices(cells, groups):
    dims, sites, index = build_sites(cells)
    W = np.zeros((len(groups), len(sites), len(sites)))
    for t, kinds in enumerate(groups):
        for kind in kinds:
            for v in signed_vectors(kind):
                for n, u in enumerate(sites):
                    W[t, n, index[wrap(shift(u, v), dims)]] += 1
    return W, W[:, 0, :].sum(axis=1)


def correlations(spins, W, z):
    q = np.stack([((spins @ w) * spins).sum(axis=1) for w in W], axis=1)
    return q / (spins.shape[1] * z)


def spins_from_plus(plus, n):
    s = -np.ones((len(plus), n))
    np.put_along_axis(s, plus, 1.0, axis=1)
    return s


def anneal(W, z, temperatures, replicas, rng):
    """Independent Metropolis walkers; returns best costs, best Hf sites, trace."""
    n = W.shape[1]
    half = n // 2
    order = rng.permuted(np.tile(np.arange(n), (replicas, 1)), axis=1)
    plus, minus = order[:, :half].copy(), order[:, half:].copy()
    s = spins_from_plus(plus, n)
    by_site = np.ascontiguousarray(W.transpose(1, 0, 2))
    field = np.einsum('tij,rj->rti', W, s)
    q = np.einsum('rti,ri->rt', field, s)
    norm = n * z
    cost = ((q / norm) ** 2).sum(axis=1)
    best, best_plus = cost.copy(), plus.copy()
    r = np.arange(replicas)
    trace = np.empty(len(temperatures))
    for step, temperature in enumerate(temperatures):
        a, b = rng.integers(half, size=(2, replicas))
        i, j = plus[r, a], minus[r, b]
        dq = (-4 * (field[r, :, i] - field[r, :, j])
              + 4 * (by_site[i, :, i] + by_site[j, :, j] - 2 * by_site[i, :, j]))
        new = (((q + dq) / norm) ** 2).sum(axis=1)
        accept = rng.random(replicas) < np.exp(-np.maximum(new - cost, 0) / temperature)
        k = r[accept]
        field[k] += 2 * (by_site[j[k]] - by_site[i[k]])
        q[k] += dq[k]
        cost[k] = new[k]
        plus[k, a[k]], minus[k, b[k]] = j[k], i[k]
        better = cost < best - 1e-12
        best[better] = cost[better]
        best_plus[better] = plus[better]
        trace[step] = cost.mean()
    return best, best_plus, trace


def pair_mean(occupation, dims, kinds):
    """Correlation straight from its definition, by loops over sites and vectors."""
    values = [s * occupation[wrap(shift(u, v), dims)]
              for kind in kinds for v in signed_vectors(kind)
              for u, s in occupation.items()]
    return sum(values) / len(values)


rng = np.random.default_rng(20)
shell = {1: [(1, 1, 0), (1, 0, 1), (0, 1, 1)], 2: [(2, 0, 0), (0, 2, 0), (0, 0, 2)],
         3: [(2, 1, 1), (1, 2, 1), (1, 1, 2)], 4: [(2, 2, 0), (2, 0, 2), (0, 2, 2)],
         6: [(2, 2, 2)]}
target_kinds = shell[1] + shell[2] + shell[3]
target_groups = [[kind] for kind in target_kinds]

# Complete enumeration of a 16-cation cell: mean, sampling law and minimum.
W16, z16 = count_matrices((2, 2, 1), target_groups)
all16 = spins_from_plus(np.array(list(combinations(range(16), 8))), 16)
cost16 = (correlations(all16, W16, z16) ** 2).sum(axis=1)
W16_first, z16_first = count_matrices((2, 2, 1), [shell[1]])
mean16 = correlations(all16, W16_first, z16_first).mean()
assert abs(mean16 + 1 / 15) < 1e-12
test_temperature = 0.2
weights = np.exp(-(cost16 - cost16.min()) / test_temperature)
boltzmann_cost = (weights * cost16).sum() / weights.sum()
trace16 = anneal(W16, z16, np.full(2000, test_temperature), 400, rng)[2]
sampled_cost = trace16[500:].mean()
# Statistical error is a few thousandths; the shift from uniform sampling is larger.
assert abs(sampled_cost - boltzmann_cost) < 0.02
assert cost16.mean() - boltzmann_cost > 0.06
best16 = anneal(W16, z16, np.geomspace(0.3, 0.003, 1500), 100, rng)[0].min()
assert abs(best16 - cost16.min()) < 1e-10

# The 96-atom cell: anneal nine axis-resolved correlations.
cells = (2, 2, 2)
dims, sites, index = build_sites(cells)
N = len(sites)
W, z = count_matrices(cells, target_groups)
far_kinds = shell[4] + shell[6]
W_far, z_far = count_matrices(cells, [[kind] for kind in far_kinds])
replicas, steps, t_hot, t_cold = 300, 8000, 0.1, 0.0007
best, best_plus, trace = anneal(W, z, np.geomspace(t_hot, t_cold, steps), replicas, rng)
assert best.min() < 1e-12
solved = spins_from_plus(best_plus[best < 1e-12], N)
far = correlations(solved, W_far, z_far)
remainder = (far ** 2).sum(axis=1)
assert remainder.min() >= 0.25 - 1e-12
chosen = solved[np.argmin(remainder)]
occupation = {u: int(chosen[n]) for n, u in enumerate(sites)}
assert sum(occupation.values()) == 0
final = [pair_mean(occupation, dims, [kind]) for kind in target_kinds]
assert max(abs(p) for p in final) < 1e-12

# Sum rule on a random balanced arrangement and on the chosen one.
random_spins = spins_from_plus(
    rng.permuted(np.tile(np.arange(N), (50000, 1)), axis=1)[:, :N // 2], N)
random_occupation = {u: int(random_spins[0, n]) for n, u in enumerate(sites)}
multiplicity = {1: 12, 2: 3, 3: 12, 4: 3, 6: 1}
for occ in (random_occupation, occupation):
    total = sum(m * pair_mean(occ, dims, shell[s]) for s, m in multiplicity.items())
    assert abs(total + 1) < 1e-12
alias = pair_mean(random_occupation, dims,
                  [(3, 1, 0), (3, 0, 1), (1, 3, 0), (0, 3, 1), (1, 0, 3), (0, 1, 3)])
assert abs(alias - pair_mean(random_occupation, dims, shell[1])) < 1e-12

# Blind random sampling for comparison.
random_corr = correlations(random_spins, W, z)
random_cost = (random_corr ** 2).sum(axis=1)
random_first = random_corr[:, :3].mean(axis=1)
assert abs(random_first.mean() + 1 / (N - 1)) < 0.002

# All arrangements that change sign under half the body diagonal of the cell.
partner = [index[wrap(shift(u, (2, 2, 2)), dims)] for u in sites]
free = [n for n in range(N) if n < partner[n]]
bits = 1.0 - 2.0 * ((np.arange(2 ** len(free))[:, None] >> np.arange(len(free))) & 1)
antiphase = np.empty((len(bits), N))
antiphase[:, free] = bits
antiphase[:, [partner[n] for n in free]] = -bits
W_four, z_four = count_matrices(cells, target_groups + [[kind] for kind in shell[4]])
four_zero = np.abs(correlations(antiphase, W_four, z_four)).max(axis=1) < 1e-12
assert four_zero.sum() > 0

# Zr count around each oxygen (four even corners of each small cube).
zr_counts = []
for corner in product(range(4), repeat=3):
    around = [wrap(shift(corner, c), dims) for c in product((0, 1), repeat=3)]
    zr_counts.append(sum(occupation[u] == -1 for u in around if sum(u) % 2 == 0))
histogram = np.bincount(zr_counts, minlength=5)
binomial = np.array([1, 4, 6, 4, 1]) * len(zr_counts) / 16
assert abs(np.mean(zr_counts) - 2) < 1e-12 and abs(np.var(zr_counts) - 1) < 1e-12

# First-neighbour pairs separated by the operations of the polar group Pca2_1,
# with the cation idealised to fractional position (0, 1/4, 1/4).
operations = [lambda x, y, w: (x, y, w), lambda x, y, w: (-x, -y - 1, w + 1),
              lambda x, y, w: (x + 1, -y - 1, w), lambda x, y, w: (1 - x, y, w + 1)]
orbits = {}
for kind in shell[1]:
    for v in signed_vectors(kind):
        bonds = []
        for op in operations:
            for t in product((0, 2), repeat=3):
                bonds.append((wrap(shift(op(0, 0, 0), t), dims),
                              wrap(shift(op(*v), t), dims)))
        key = frozenset(frozenset(pair) for pair in bonds)
        orbits[key] = np.mean([occupation[p] * occupation[q] for p, q in bonds])
assert len(orbits) == 6
assert abs(np.mean(list(orbits.values()))) < 1e-12

# A 192-atom cell with shell-averaged targets, including the sixth shell.
W64, z64 = count_matrices((4, 2, 2), [shell[s] for s in (1, 2, 3, 4, 6)])
best64, plus64, _ = anneal(W64, z64, np.geomspace(0.05, 0.0003, 4000), 200, rng)
corr64 = correlations(spins_from_plus(plus64[[np.argmin(best64)]], 64), W64, z64)[0]
assert np.abs(corr64).max() < 0.07

# Thermal short-range order, energy = J * sum over first-neighbour pairs of s_i s_j.
pair_energy_mev, anneal_kelvin = -1.0, 773.0
kt_mev = 1000 * k_boltzmann * anneal_kelvin / e_charge
b = pair_energy_mev / kt_mev
order_estimate = -b + 4 * b ** 2
cluster = [(0, 0, 0)] + [v for kind in shell[1] for v in signed_vectors(kind)]
links = [(p, q) for p, q in combinations(range(13), 2)
         if sum((c - d) ** 2 for c, d in zip(cluster[p], cluster[q])) == 2]
states = 1.0 - 2.0 * ((np.arange(2 ** 13)[:, None] >> np.arange(13)) & 1)
link_sum = sum(states[:, p] * states[:, q] for p, q in links)
boltz = np.exp(-b * link_sum)
order_cluster = (boltz * states[:, 0] * states[:, 1]).sum() / boltz.sum()
# Omitted third-order terms are about 1e-4 for this coupling.
assert abs(order_cluster - order_estimate) < 2e-4

axes_nm = np.array([0.53, 0.50, 0.51])
grain_nm = 10.0
grain_cations = 4 * grain_nm ** 3 / axes_nm.prod()


def clean(value):
    return 0.0 if abs(value) < 5e-13 else value


print(f"16-cation cell: arrangements {len(all16)}, mean Pi_1 {mean16:.5f}")
print(f"16-cation cell, T = {test_temperature}: mean cost exact {boltzmann_cost:.4f},"
      f" sampled {sampled_cost:.4f}, uniform {cost16.mean():.4f}")
print(f"16-cation minimum cost: enumerated {cost16.min():.5f}, annealed {best16:.5f}")
print(f"main cell: {N} cations, {3 * N} atoms; rough axes (nm) {axes_nm.tolist()}")
print(f"cell edges (nm): {np.round(2 * axes_nm, 2).tolist()}")
print(f"annealing: {replicas} walkers, {steps} swap trials each,"
      f" T from {t_hot} to {t_cold} (dimensionless)")
print(f"mean cost over walkers: first step {trace[0]:.4f}, last step {trace[-1]:.5f}")
print(f"walkers that reached zero cost: {len(solved)}")
for kind, value in zip(target_kinds, final):
    length = np.sqrt(((np.array(kind) * axes_nm / 2) ** 2).sum())
    print(f"pair {kind} half-axes: length {length:.3f} nm, Pi = {clean(value):.4f}")
for kind in far_kinds:
    print(f"untargeted pair {kind}: Pi = {clean(pair_mean(occupation, dims, [kind])):.4f}")
print(f"squared remainder, shells 4 and 6: {remainder.min():.4f} (lower bound 0.25)")
for layer in range(4):
    zr = [f"({u[0]},{u[1]})" for u in sites if u[2] == layer and occupation[u] == -1]
    print(f"Zr (x,y) in half-axes, layer z={layer}: {' '.join(zr)}")
print(f"oxygens with 0..4 Zr neighbours: {histogram.tolist()},"
      f" random alloy {binomial.astype(int).tolist()}")
print(f"{len(random_cost)} random cells: mean Pi_1 {random_first.mean():.4f},"
      f" spread {random_first.std():.4f}, -1/(N-1) = {-1 / (N - 1):.4f}")
print(f"random cells: mean cost {random_cost.mean():.4f}, lowest {random_cost.min():.5f}")
print(f"antiphase cells: {len(antiphase)} in all,"
      f" {four_zero.sum()} with shells 1-4 zero along every axis")
print("Pca2_1 first-neighbour orbits, Pi:",
      " ".join(f"{clean(v):.4f}" for v in sorted(orbits.values())))
print("192-atom cell, Pi of shells 1,2,3,4,6:", " ".join(f"{clean(v):.4f}" for v in corr64))
print(f"pair energy J {pair_energy_mev} meV, anneal {anneal_kelvin:.0f} K,"
      f" kT {kt_mev:.2f} meV, J/kT {b:.5f}")
print(f"mixing energy {-6 * pair_energy_mev:.1f} meV per cation,"
      f" kT ln2 {kt_mev * np.log(2):.1f} meV per cation")
print(f"thermal Pi_1: series {order_estimate:.5f}, 13-site cluster {order_cluster:.5f}")
print(f"composition spread in a random {N}-cation box: {0.5 / np.sqrt(N):.4f}")
print(f"{grain_nm:.0f} nm cubic grain: {grain_cations:.0f} cations,"
      f" composition spread {0.5 / np.sqrt(grain_cations):.5f}")
print("checks complete")
```

It prints:

```
16-cation cell: arrangements 12870, mean Pi_1 -0.06667
16-cation cell, T = 0.2: mean cost exact 1.3323, sampled 1.3322, uniform 1.6051
16-cation minimum cost: enumerated 1.00000, annealed 1.00000
main cell: 32 cations, 96 atoms; rough axes (nm) [0.53, 0.5, 0.51]
cell edges (nm): [1.06, 1.0, 1.02]
annealing: 300 walkers, 8000 swap trials each, T from 0.1 to 0.0007 (dimensionless)
mean cost over walkers: first step 0.2503, last step 0.00094
walkers that reached zero cost: 299
pair (1, 1, 0) half-axes: length 0.364 nm, Pi = 0.0000
pair (1, 0, 1) half-axes: length 0.368 nm, Pi = 0.0000
pair (0, 1, 1) half-axes: length 0.357 nm, Pi = 0.0000
pair (2, 0, 0) half-axes: length 0.530 nm, Pi = 0.0000
pair (0, 2, 0) half-axes: length 0.500 nm, Pi = 0.0000
pair (0, 0, 2) half-axes: length 0.510 nm, Pi = 0.0000
pair (2, 1, 1) half-axes: length 0.639 nm, Pi = 0.0000
pair (1, 2, 1) half-axes: length 0.621 nm, Pi = 0.0000
pair (1, 1, 2) half-axes: length 0.627 nm, Pi = 0.0000
untargeted pair (2, 2, 0): Pi = -0.5000
untargeted pair (2, 0, 2): Pi = -0.5000
untargeted pair (0, 2, 2): Pi = 0.0000
untargeted pair (2, 2, 2): Pi = 0.0000
squared remainder, shells 4 and 6: 0.5000 (lower bound 0.25)
Zr (x,y) in half-axes, layer z=0: (0,0) (0,2) (1,3) (2,2) (3,3)
Zr (x,y) in half-axes, layer z=1: (0,3) (1,0) (1,2)
Zr (x,y) in half-axes, layer z=2: (1,1) (2,2) (3,1)
Zr (x,y) in half-axes, layer z=3: (0,3) (1,0) (1,2) (2,1) (2,3)
oxygens with 0..4 Zr neighbours: [2, 20, 24, 12, 6], random alloy [4, 16, 24, 16, 4]
50000 random cells: mean Pi_1 -0.0321, spread 0.0582, -1/(N-1) = -0.0323
random cells: mean cost 0.2908, lowest 0.00000
antiphase cells: 65536 in all, 896 with shells 1-4 zero along every axis
Pca2_1 first-neighbour orbits, Pi: 0.0000 0.0000 0.0000 0.0000 0.0000 0.0000
192-atom cell, Pi of shells 1,2,3,4,6: 0.0000 0.0000 0.0000 0.0000 0.0000
pair energy J -1.0 meV, anneal 773 K, kT 66.61 meV, J/kT -0.01501
mixing energy 6.0 meV per cation, kT ln2 46.2 meV per cation
thermal Pi_1: series 0.01591, 13-site cluster 0.01595
composition spread in a random 32-cation box: 0.0884
10 nm cubic grain: 29597 cations, composition spread 0.00291
checks complete
```
